# Etching and regrowing a square mesa: does the order matter?: a program that tests the result

```python
"""
RESULT UNDER TEST
A square mesa section of side L is etched isotropically by d and then grown
isotropically by d: its area becomes L^2 - (4 - pi) d^2, provided L >= 2 d.
Growth by d followed by etching by d restores the square exactly.
In a mesa of height H this holds for sections at heights z above the floor
with d <= z <= H - d.

Etching by d removes solid points closer than d to the surroundings.
Growth by d adds points within d of the solid.
The tests apply these definitions on lattices with exact distance transforms.
Lattice tests use lattice units; the worked example uses nm.
"""
import numpy as np
from scipy import constants
from scipy.ndimage import distance_transform_edt
from scipy.optimize import brentq
from scipy.spatial import ConvexHull, HalfspaceIntersection

EPS = 1e-9
ROOT2 = np.sqrt(2.0)


def distance_to(source):
    """Distance of every lattice point to the nearest point of source."""
    return distance_transform_edt(~source)


def survives_etch(surroundings, depth):
    return distance_to(surroundings) >= depth - EPS


def covered_by_growth(solid, depth):
    return distance_to(solid) <= depth + EPS


def cell_area(region, coordinate):
    """Midpoint quadrature: odd points are centres of cells of side 2."""
    odd = coordinate % 2 == 1
    return 4.0 * np.count_nonzero(region[np.ix_(odd, odd)])


def square_lattice(side, margin):
    c = np.arange(-margin, side + margin + 1)
    x, y = np.meshgrid(c, c, indexing="ij")
    closed = (x >= 0) & (x <= side) & (y >= 0) & (y <= side)
    interior = (x > 0) & (x < side) & (y > 0) & (y < side)
    return c, closed, interior


def corner_loss(depth):
    return (4.0 - np.pi) * depth**2


def regrown_area(side, etch_depth, growth_depth):
    inner = side - 2.0 * etch_depth
    return inner**2 + 4.0 * inner * growth_depth + np.pi * growth_depth**2


# Both process orders in plan; the last case is the limiting size L = 2 d.
for side, depth in [(600, 200), (800, 140), (400, 200)]:
    c, closed, interior = square_lattice(side, depth + 20)
    tolerance = 0.01 * corner_loss(depth)  # lattice error on curved arcs

    etched = survives_etch(~interior, depth)
    assert abs(cell_area(etched, c) - (side - 2 * depth)**2) < EPS
    regrown = covered_by_growth(etched, depth)
    measured_loss = side**2 - cell_area(regrown, c)
    assert abs(measured_loss - corner_loss(depth)) < tolerance

    start = int(np.where(c == 0)[0][0])
    diagonal = np.diag(regrown)[start:]
    measured_retreat = ROOT2 * np.argmax(diagonal)
    assert abs(measured_retreat - (ROOT2 - 1) * depth) <= ROOT2

    grown = covered_by_growth(closed, depth)
    grown_formula = side**2 + 4 * side * depth + np.pi * depth**2
    assert abs(cell_area(grown, c) - grown_formula) < tolerance
    air_after_growth = distance_to(closed) >= depth - EPS
    restored = survives_etch(air_after_growth, depth)
    assert np.array_equal(restored, closed)

    # Growth depth different from etch depth.
    unequal = covered_by_growth(etched, depth + 10)
    expected = regrown_area(side, depth, depth + 10)
    assert abs(cell_area(unequal, c) - expected) < tolerance

# A mesa narrower than 2 d disappears and leaves nothing to regrow.
c, closed, interior = square_lattice(380, 220)
assert not survives_etch(~interior, 200).any()

# Foot of a straight wall: x is distance from the wall, z is height.
foot_depth = 200
c = np.arange(-foot_depth - 10, 2 * foot_depth + 21)
x, z = np.meshgrid(c, c, indexing="ij")
foot_solid = (x <= 0) | (z <= 0)
foot_air = (x >= 0) & (z >= 0)
air_after_growth = distance_to(foot_solid) >= foot_depth - EPS
foot_grow_etch = survives_etch(air_after_growth, foot_depth)
measured_fillet = cell_area(foot_grow_etch & (x > 0) & (z > 0), c)
fillet_formula = (1 - np.pi / 4) * foot_depth**2
assert abs(measured_fillet - fillet_formula) < 0.01 * fillet_formula
foot_etched = survives_etch(foot_air, foot_depth)
foot_etch_grow = covered_by_growth(foot_etched, foot_depth)
odd = c % 2 == 1
cells = np.ix_(odd, odd)
assert np.array_equal(foot_etch_grow[cells], foot_solid[cells])

# Full mesa on a floor: compare its sections with the plan problem.
side, depth, height = 24, 8, 30
c, closed, interior = square_lattice(side, 12)
plan_etched = survives_etch(~interior, depth)
plan_regrown = covered_by_growth(plan_etched, depth)
levels = np.arange(-12, height + 13)
zz = levels[None, None, :]
solid = (zz <= 0) | (closed[:, :, None] & (zz <= height))
open_solid = (zz < 0) | (interior[:, :, None] & (zz < height))
etched = survives_etch(~open_solid, depth)
regrown = covered_by_growth(etched, depth)
air_after_growth = distance_to(solid) >= depth - EPS
restored = survives_etch(air_after_growth, depth)
for index, level in enumerate(levels):
    if depth <= level <= height - depth:
        assert np.array_equal(regrown[:, :, index], plan_regrown)
        assert np.array_equal(restored[:, :, index], closed)
low = int(np.where(levels == 1)[0][0])
assert restored[:, :, low].sum() > closed.sum()  # fillet near the floor

# Worked example: round parameters for a silicon mesa, lengths in nm.
L, H, d, temperature = 2000.0, 500.0, 100.0, 1100.0
section_height = H / 2
assert L >= 2 * d and d <= section_height <= H - d
loss = corner_loss(d)
area_regrown = regrown_area(L, d, d)
area_grown = L**2 + 4 * L * d + np.pi * d**2
assert abs(L**2 - area_regrown - loss) < 1e-6

# Sensitivity to unequal etch and growth depths.
shortfall = 0.01 * d
shortfall_area = area_regrown - regrown_area(L, d, d - shortfall)
hiding_overgrowth = brentq(
    lambda extra: regrown_area(L, d, d + extra) - L**2, 0.0, d)

# Eight normals: four walls and four diagonal facets.
angles = np.arange(8) * np.pi / 4
normals = np.column_stack([np.cos(angles), np.sin(angles)])


def polygon(offsets):
    planes = np.column_stack([normals, -np.asarray(offsets)])
    return HalfspaceIntersection(planes, np.zeros(2)).intersections


# Facetted growth: add an octagonal growth shape to the etched square.
half = L / 2 - d
etched_corners = np.array([[a, b] for a in (-half, half)
                           for b in (-half, half)])
growth_ratios = [0.8, 1.0, 1.2]
facet_losses = []
for ratio in growth_ratios:
    growth_shape = polygon(d * np.where(np.arange(8) % 2, ratio, 1.0))
    sums = (etched_corners[:, None, :] + growth_shape[None, :, :])
    direct_loss = L**2 - ConvexHull(sums.reshape(-1, 2)).volume
    formula = 4 * (ROOT2 - ratio)**2 * d**2
    assert abs(direct_loss - formula) < 1e-4
    facet_losses.append(formula)

# Facetted etching: fast diagonal planes cut the corners before regrowth.
etch_ratio = 1.5
corner_cut = (etch_ratio - ROOT2) * d
cut_offsets = np.where(np.arange(8) % 2, L / ROOT2 - etch_ratio * d, half)
cut_outline = ConvexHull(polygon(cut_offsets))
# For a two-dimensional hull, volume is area and area is perimeter.
direct_area = cut_outline.volume + cut_outline.area * d + np.pi * d**2
etch_facet_loss = (loss + 4 * corner_cut**2
                   + 8 * (ROOT2 - 1) * corner_cut * d)
assert abs(L**2 - direct_area - etch_facet_loss) < 1e-4

# Capillarity at a vertical edge rounded to radius d.
surface_energy = 1.3  # J/m^2, rough input for silicon
lattice_parameter = constants.value("lattice parameter of silicon")
atomic_volume = lattice_parameter**3 / 8
radius = d * 1e-9
potential_shift = surface_energy * atomic_volume / radius
step = 1e-4 * radius
energy_change = surface_energy * 2 * np.pi * (2 * step)
atom_change = np.pi * ((radius + step)**2
                       - (radius - step)**2) / atomic_volume
assert np.isclose(energy_change / atom_change, potential_shift, rtol=1e-8)
thermal_energy = constants.k * temperature
capillary_radius = surface_energy * atomic_volume / thermal_energy * 1e9

print(f"Mesa side L: {L:.0f} nm")
print(f"Mesa height H: {H:.0f} nm")
print(f"Etch and growth depth d: {d:.0f} nm")
print(f"Section height z: {section_height:.0f} nm")
print(f"Original plan area: {L**2:.0f} nm^2")
print(f"Side after etching first: {L - 2*d:.0f} nm")
print(f"Area after etching first: {(L - 2*d)**2:.0f} nm^2")
print(f"Four regrown strips: {4*(L - 2*d)*d:.0f} nm^2")
print(f"Four regrown quarter discs: {np.pi*d**2:.0f} nm^2")
print(f"Final area, etch then grow: {area_regrown:.0f} nm^2")
print(f"Coefficient 4 - pi: {4 - np.pi:.4f}")
print(f"Area loss, etch then grow: {loss:.0f} nm^2")
print(f"Area loss in square micrometres: {loss*1e-6:.6f} um^2")
print(f"Loss per corner: {loss/4:.0f} nm^2")
print(f"Loss as fraction of plan area: {100*loss/L**2:.3f} %")
print(f"Corner retreat on diagonal: {(ROOT2 - 1)*d:.1f} nm")
print(f"Area after growing first: {area_grown:.0f} nm^2")
print(f"Final area, grow then etch: {L**2:.0f} nm^2")
print(f"Foot fillet cross-section, grow then etch: {loss/4:.0f} nm^2")
print(f"Smallest side that survives etching: {2*d:.0f} nm")
print(f"Growth shortfall considered: {shortfall:.1f} nm")
print(f"Extra area loss from shortfall: {shortfall_area:.0f} nm^2")
print(f"Overgrowth that hides corner loss: {hiding_overgrowth:.2f} nm")
for ratio, value in zip(growth_ratios, facet_losses):
    print(f"Total loss, growth-rate ratio {ratio:.1f}: {value:.0f} nm^2")
print(f"Etch-rate ratio considered: {etch_ratio:.1f}")
print(f"Corner cut h by etch facet: {corner_cut:.2f} nm")
print(f"Total loss with etch facets: {etch_facet_loss:.0f} nm^2")
print(f"Temperature: {temperature:.0f} K")
print(f"Rough silicon surface energy: {surface_energy:.1f} J/m^2")
print(f"Silicon atomic volume: {atomic_volume*1e27:.5f} nm^3")
print(f"Potential shift at r = d: {potential_shift/constants.e*1e3:.2f} meV")
print(f"Thermal energy kT: {thermal_energy/constants.e*1e3:.1f} meV")
print(f"Shift divided by kT: {100*potential_shift/thermal_energy:.2f} %")
print(f"Radius where shift equals kT: {capillary_radius:.2f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Mesa side L: 2000 nm
Mesa height H: 500 nm
Etch and growth depth d: 100 nm
Section height z: 250 nm
Original plan area: 4000000 nm^2
Side after etching first: 1800 nm
Area after etching first: 3240000 nm^2
Four regrown strips: 720000 nm^2
Four regrown quarter discs: 31416 nm^2
Final area, etch then grow: 3991416 nm^2
Coefficient 4 - pi: 0.8584
Area loss, etch then grow: 8584 nm^2
Area loss in square micrometres: 0.008584 um^2
Loss per corner: 2146 nm^2
Loss as fraction of plan area: 0.215 %
Corner retreat on diagonal: 41.4 nm
Area after growing first: 4831416 nm^2
Final area, grow then etch: 4000000 nm^2
Foot fillet cross-section, grow then etch: 2146 nm^2
Smallest side that survives etching: 200 nm
Growth shortfall considered: 1.0 nm
Extra area loss from shortfall: 7825 nm^2
Overgrowth that hides corner loss: 1.10 nm
Total loss, growth-rate ratio 0.8: 15090 nm^2
Total loss, growth-rate ratio 1.0: 6863 nm^2
Total loss, growth-rate ratio 1.2: 1835 nm^2
Etch-rate ratio considered: 1.5
Corner cut h by etch facet: 8.58 nm
Total loss with etch facets: 11721 nm^2
Temperature: 1100 K
Rough silicon surface energy: 1.3 J/m^2
Silicon atomic volume: 0.02002 nm^3
Potential shift at r = d: 1.62 meV
Thermal energy kT: 94.8 meV
Shift divided by kT: 1.71 %
Radius where shift equals kT: 1.71 nm
ALL CHECKS PASSED
```
